# Quartic polarization anisotropy and the cube-diagonal distortion of a cubic telluride

## What goes wrong without the anisotropy

A polar instability of a cubic rocksalt crystal says that the two sublattices will shift against each other. It does not say in which direction. If a telluride such as GeTe is modelled with polarization along a cube edge, the model has six polar variants instead of eight, a tetragonal strain instead of a rhombohedral one, and the wrong polarization component normal to a film. A 60 µC/cm² polarization along a cube diagonal has a component of $60/\sqrt3\approx35$ µC/cm² along each cube axis.

As long as higher-order terms are small, the choice is made by the first term in the free energy that distinguishes directions. For a homogeneous polarization $\mathbf P$ in an inversion-symmetric cubic parent, the free-energy density to fourth order is

$$F=\frac a2P^2+\frac u4P^4+\frac v4\left(P_x^4+P_y^4+P_z^4\right),\qquad a<0 .$$

Inversion removes odd powers. Cubic symmetry makes the quadratic term isotropic, so the anisotropy begins with $v$. This is a mean-field description of a crystal free of stress and of depolarizing fields.

## How the sign selects the direction

Write $\mathbf P=P\mathbf n$ with $\sum_i n_i^2=1$, and define $S=\sum_i n_i^4$. Squaring the normalization gives

$$S=1-2\sum_{i<j}n_i^2n_j^2\le1,$$

with equality on cube edges. The Cauchy inequality $(\sum_i n_i^2)^2\le3\sum_i n_i^4$ gives $S\ge1/3$, with equality when all $n_i^2$ are equal, that is, on cube diagonals. A face diagonal has $S=1/2$.

Along a fixed direction,

$$F=\frac a2P^2+\frac{B}{4}P^4,\qquad B=u+vS .$$

Setting $\partial F/\partial P=P(a+BP^2)=0$ gives, for $B>0$,

$$P^2=-\frac aB,\qquad F=-\frac{a^2}{2B}+\frac{a^2}{4B}=-\frac{a^2}{4B}.$$

The deepest well therefore has the smallest positive $B$:

- For $v>0$, $B$ is smallest at $S=1/3$. The minima are the eight cube diagonals, provided $u+v/3>0$.
- For $v<0$, $B$ is smallest at $S=1$. The minima are the six cube edges, provided $u+v>0$.

At $v=0$ no direction is preferred at this order. If the stated positivity condition fails, the quartic energy is unbounded below and higher terms are needed.

The curvatures show what the other directions are. Since $\partial F/\partial P_i=P_i(a+uP^2+vP_i^2)$,

$$\frac{\partial^2F}{\partial P_i\partial P_j}=\delta_{ij}\left(a+uP^2+3vP_i^2\right)+2uP_iP_j .$$

At any stationary point, a nonzero component $p$ obeys $a+uP^2=-vp^2$. For $v>0$ this gives three cases.

1. On a diagonal, $P_i=p$ for all $i$. The matrix has $2(u+v)p^2$ on its diagonal and $2up^2$ elsewhere. Its eigenvalues are $2vp^2$ twice and $6p^2(u+v/3)$, all positive.
2. On a face diagonal, $\mathbf P=(p,p,0)$, the in-plane eigenvalues are $2vp^2$ and $4p^2(u+v/2)$, both positive. The out-of-plane one is $-vp^2$. This is a saddle between two neighbouring cube diagonals.
3. On an edge, both transverse curvatures are $-vP^2$. An edge-polarized state is unstable towards either transverse axis.

## How large the effect is

Take round values in the rough regime of GeTe near 300 K: a cubic cell edge of 0.60 nm, hence 0.054 nm³ per formula unit (f.u.), a diagonal polarization of 60 µC/cm², and a diagonal well $D=20$ meV/f.u. deep. Let that well be twice as deep as the edge stationary state. The well depth and the ratio are model choices.

In SI units $P=0.60$ C/m² and $D=5.93\times10^7$ J/m³. On the diagonal, $D=a^2/(4B)$ and $P^2=-a/B$, so $D=-aP^2/4$ and

$$a=-\frac{4D}{P^2}=-6.59\times10^8\ \mathrm{J\,m/C^2},$$

$$u+\frac v3=\frac{4D}{P^4}=1.83\times10^9\ \mathrm{J\,m^5/C^4}.$$

The edge stationary state is half as deep, so $u+v$ is twice this value. Subtracting the two relations gives $2v/3=1.83\times10^9$, hence $v=2.75\times10^9$ and $u=0.916\times10^9$ J m⁵/C⁴.

The energies are −20 meV/f.u. on the cube diagonal, −16 on the face diagonal and −10 on the edge. A uniform rotation between neighbouring diagonal wells crosses the face-diagonal saddle, with a barrier of 4 meV/f.u.

## Strain can strengthen or reverse the choice

A free crystal changes shape when it polarizes, and this changes $v$. Let $\varepsilon^0$ be the spontaneous strain, quadratic in $\mathbf P$:

$$\varepsilon^0_i=Q_{12}P^2+qP_i^2,\quad q=Q_{11}-Q_{12},\qquad \varepsilon^0_4=Q_{44}P_yP_z,$$

with cyclic permutations for the other engineering shears. The strain-dependent energy is $\frac12\varepsilon C\varepsilon-\varepsilon C\varepsilon^0$. It is stationary at $\varepsilon=\varepsilon^0$, which lowers the clamped energy (strain held at zero) by $W=\frac12\varepsilon^0C\varepsilon^0$.

To evaluate $W$, separate the normal strain into its trace $(Q_{11}+2Q_{12})P^2$ and the deviations $q(P_i^2-P^2/3)$. With $\Sigma=\sum_iP_i^4$, the squared deviations sum to $q^2(\Sigma-P^4/3)$. For the shears, $\sum_{i<j}P_i^2P_j^2=(P^4-\Sigma)/2$. With $K=(C_{11}+2C_{12})/3$,

$$\begin{aligned}W={}&\tfrac12K(Q_{11}+2Q_{12})^2P^4+\tfrac12(C_{11}-C_{12})q^2\left(\Sigma-\tfrac13P^4\right)\\&+\tfrac14C_{44}Q_{44}^2\left(P^4-\Sigma\right).\end{aligned}$$

Subtracting $W$ and comparing coefficients of $\Sigma/4$ gives

$$v_{\rm free}=v_{\rm clamped}-2(C_{11}-C_{12})q^2+C_{44}Q_{44}^2 .$$

The coefficients of $P^4/4$ give

$$\begin{aligned}u_{\rm free}={}&u_{\rm clamped}-2K(Q_{11}+2Q_{12})^2\\&+\tfrac23(C_{11}-C_{12})q^2-C_{44}Q_{44}^2 .\end{aligned}$$

Tetragonal strain favours the edge, and shear favours the diagonal. The $u,v$ of the preceding sections are the free values.

For illustrative inputs $C_{11},C_{12},C_{44}=110,10,25$ GPa and $Q_{11},Q_{12},Q_{44}=0.04,-0.01,0.25$ m⁴/C², the two strain contributions to $v$ are $-0.50\times10^9$ and $+1.56\times10^9$ J m⁵/C⁴. The clamped value is then $v=1.68\times10^9$: still positive, but 39% below the free value. With $v_{\rm clamped}$, the elastic constants and $Q_{44}$ held fixed, $q$ would have to rise from 0.05 to 0.127 m⁴/C² to bring $v_{\rm free}$ to zero. Beyond that, the edge wins as long as $u_{\rm free}+v_{\rm free}>0$. With $u_{\rm clamped}$ also fixed, this fails at $q\approx0.15$ m⁴/C² if $Q_{12}$ is held, or $0.17$ if $Q_{11}+2Q_{12}$ is held, and higher-order terms are then needed.

The shear is $Q_{44}P^2/3=0.25\times0.36/3=0.03$, which closes the cubic angle from 90° to about 88.3°.

## Where a positive coefficient can come from

**The ideal p-bond limit.** Suppose each p orbital couples only head-on to its neighbours along its own axis. The crystal then separates into chains along $x$, $y$ and $z$. Off-centring alternates the hoppings as $t(1\pm x)$, with $x$ proportional to the displacement on that axis and, to first order, to the polarization component. The effective charge falls as $x$ grows: at $x=0.2$, for the parameters below, $P/x$ is about 14% and $dP/dx$ about 35% below the small-$x$ value. When the quadratic coefficient is negative, this reduces the quartic coefficient at fixed $\mathbf P$, by roughly half for a 20 meV well. It does not change which well is deepest, since the axes are independent. With on-site energies $\pm\Delta$, the coupling between the two sublattices is

$$t(1+x)e^{ik}+t(1-x)e^{-ik}=2t(\cos k+ix\sin k).$$

The lower band, filled by two electrons, has energy per formula unit and axis

$$g=-2\left\langle\sqrt{\Delta^2+4t^2\cos^2k+4t^2x^2\sin^2k}\right\rangle_k .$$

Regard $g$ as a function of $y=x^2$. The square root of a linear function is concave, so its negative is convex. A harmonic restoring energy is linear in $y$ and does not change this. At fixed total $\sum_ix_i^2$, a sum of three identical convex functions is lowest when the total is shared equally, which is the cube diagonal. Expanding to second order in $y$ gives the $x^4$ coefficient

$$c_4=\left\langle\frac{4t^4\sin^4k}{(\Delta^2+4t^2\cos^2k)^{3/2}}\right\rangle_k>0 .$$

The three axes contribute independently, so this limit has $u=0$ and $v>0$. For $\Delta=1$ eV and $t=1.8$ eV, $c_4=6.36$ eV; finite differences of ring energies with step $x=0.01$ give 6.34 eV, which extrapolates to 6.36 eV as the step shrinks.

**Adding what the chains omit.** In a three-dimensional p-orbital model, let all hoppings vary as $r^{-2}$, let the bonds tilt, and include sideways π hopping at −0.25 of the head-on value. Add a pair repulsion $Ar^{-8}$, with $A>0$ fixed by equilibrium of the cubic bond length. At a displacement of 0.1 bond length (0.03 nm) in a fixed cubic cell, the edge energy minus the diagonal energy is:

- ideal chains, with the $r^{-2}$ hopping change linearized so that the total $x$ is $2\times0.1=0.2$: +5.5 meV/f.u.;
- three-dimensional electronic part: −13.3 meV/f.u.;
- repulsion: +42.7 meV/f.u.;
- three-dimensional total: +29.4 meV/f.u.

The electronic part now favours the edge. The full $r^{-2}$ dependence on all six bond lengths is enough to overturn the chain preference: without tilt or π hopping it gives −5.3 meV/f.u. Adding tilt alone brings this to −9.1, and π hopping alone to −8.6. In this model the diagonal lies below the edge because of repulsion. Three limits apply. With $r^{-8}$ the cubic state of the model is stable: this displacement along the diagonal costs 108 meV/f.u., so the model gives a quartic anisotropy but no polar well. The sign also depends on the exponent: the total is −1.5, +3.8 and +10.6 meV/f.u. for $r^{-4}$, $r^{-5}$ and $r^{-6}$, and the cubic state becomes unstable only for exponents below about 6. The $r^{-4}$ value is a near-cancellation and is not purely quartic: at this displacement the face-diagonal difference is 0.15 of the edge difference instead of one quarter. Finally, these values use $\Delta=1$ eV, a gap of 2 eV, about three times that of GeTe. The two gaps are not directly comparable, because the model reaches its minimum gap on whole surfaces in $k$-space. Its independent-particle electronic permittivity is 24 at $\Delta=1$ eV and 35 at 0.83 eV, but about 100, 270 and 1000 at 0.5, 0.3 and 0.15 eV, so the smaller values below show sensitivity and are not closer to GeTe. For $\Delta=0.5$, 0.3 and 0.15 eV the critical exponent rises to about 7, 8 and 9, so at the smallest value the $r^{-8}$ model does have a polar instability. At $\Delta=0.3$ eV the total is +2 meV/f.u. for $r^{-4}$ and +35 meV/f.u. for $r^{-8}$, and the electronic part still favours the edge.

The sign of the repulsive part follows from expanding $r^{-8}$ over six neighbours, with displacement $s$ in bond lengths. Along an edge, the two bonds on the axis contribute $2\times330\,As^4$ and the four transverse bonds $4\times10\,As^4$, in total $700As^4$. Along a diagonal, each bond has direction cosine $c=\pm1/\sqrt3$ and contributes $(10-240c^2+560c^4)As^4=-7.8As^4$, in total $-47As^4$. The quadratic terms are equal. Moving straight at one neighbour costs more than moving between three.

The total is not a calibrated prediction. At fixed $P$, the Landau difference between edge and diagonal is $\frac v4(1-\frac13)P^4=vP^4/6$, which for the clamped $v$ above is about 12 meV/f.u. To compare, take the 0.03 nm displacement to carry the full 60 µC/cm², which implies an effective charge of about 6.7 $e$; the p-orbital model's own effective charge is lower, about 4 to 5 $e$, so this match is an assumption. The bonding model with $r^{-8}$ then has the same sign and a difference about 2.4 times as large. Both depend on the chosen exponent, and the comparison equates fixed displacement with fixed $P$, so the model shows a possible source of $v>0$ and does not establish the cause in GeTe.

## When the quartic answer fails

**Sextic terms.** A term $wP_x^2P_y^2P_z^2$ with $w>0$ penalizes the cube diagonal and vanishes on edges and face diagonals. Let $s=P^2/P_0^2$, where $P_0$ is 60 µC/cm², and let $G$ be the sextic energy at $P_0$. In meV/f.u., the diagonal energy is $-40s+20s^2+Gs^3$. Stationarity gives $3Gs^2=40(1-s)$. Eliminating $G$ and equating the energy to the face-diagonal value −16 gives

$$s^2-4s+2.4=0,\qquad s=2-\sqrt{1.6}=0.735,$$

and hence $G=6.5$ meV/f.u. Above this threshold the face diagonal wins although $v$ is positive. The threshold exceeds the original 4 meV gap because the polarization shrinks to reduce the penalty.

**Temperature and size.** At 300 K, $kT=25.9$ meV, well above the 4 meV barrier of one formula unit. Stability of a variant therefore rests on many units moving together. A 40 $kT$ barrier for uniform rotation needs about 260 formula units, a cube of side 2.4 nm, if the strain follows the rotation freely. Clamped in the cubic shape, the barrier is only 1.1 meV/f.u. and about 930 units are needed. A region held at the strain of its own variant faces a higher cost than the free crystal. Switching by domain walls follows another path and is not covered by this estimate.

**Depolarization.** For a slab polarized along its normal, with no free charge and a rough electronic permittivity of 35, the field energy $P^2/(2\epsilon_0\epsilon_r)$ is 196 meV/f.u., about ten times the well depth. For a (001) film polarized along a cube diagonal, the normal component is smaller by $\sqrt3$ and the energy is 65 meV/f.u., still larger than the well. Unscreened, this quadratic cost also favours in-plane polarization, whatever the sign of $v$.

## Comparison with GeTe and use in practice

GeTe is rhombohedral at room temperature, with an angle near 88°, and becomes cubic at roughly 700 K. The model angle agrees because $Q_{44}$ was given a suitable size, so it is not independent evidence. GeTe is usually strongly p-type. At a rough hole density of $5\times10^{20}$ cm⁻³, compensating 60 µC/cm² by removing holes requires a layer $P/(ep)=7.5$ nm thick. If $P$ stayed rigid, depleting that layer would bend the bands by $P^2/(2\epsilon_0\epsilon_r ep)\approx7$ V for $\epsilon_r=35$, far more than the gap of roughly 0.6 eV. It cannot stay rigid: the surface field $P/(\epsilon_0\epsilon_r)=1.9\times10^9$ V/m is over ten times the field that destabilizes the model's diagonal state. For purely collinear reversal that field would be $2|a|P/\sqrt{27}=1.5\times10^8$ V/m. In a field exactly opposite to $\mathbf P$ the state becomes unstable to rotation first, at $1.4\times10^8$ V/m, and a field along a cube axis needs only about $5\times10^7$ V/m. If $P$ instead falls to zero across the layer, the bending is the well depth per hole, $D/(ep)\approx0.74$ V, comparable to the gap. If $P$ rotates towards the plane, the net bending is only about 0.15 V at a (001) face and 0.13 V at a (111) face, and it vanishes at a (110) face, where a cube diagonal lies in the plane, although it still peaks near 0.15 V inside the layer. These local estimates omit gradient and elastic costs and assume full depletion. The holes are degenerate, with a Fermi energy of 0.11 to 0.46 eV for a parabolic density-of-states mass between 2 and 0.5 electron masses; allowing for this raises 0.74 V to 0.8–0.9 V and 0.15 V to 0.2–0.3 V. Depletion thus screens by suppressing or rotating the polarization near the surface. At the face with positive bound charge, keeping the full normal polarization up to the surface needs an electron inversion layer, surface states, charged defects or electrodes, and a film of a few nanometres has too few holes to give. The opposite face needs hole accumulation instead and is not treated here. Real films also break the stress-free assumption. Full clamping in the cubic shape lowers $v$ by 39% here and raises $u$, which cuts the rotation barrier from 4 to 1.1 meV/f.u., while a substrate that fixes only the in-plane strains needs its own minimization.

To determine the preferred direction for a particular material:

1. Calculate the energy at the same small $|\mathbf P|$ along an edge, a face diagonal and a cube diagonal, in a fixed cubic cell. Then $v_{\rm clamped}=6(F_{\rm edge}-F_{\rm diagonal})/P^4$. A total-energy calculation gives the zero-temperature coefficient. Thermal fluctuations renormalize it, so a small $v_{\rm free}$ does not fix the direction at the operating temperature; BaTiO₃ is rhombohedral at low temperature and tetragonal at room temperature.
2. Check that $F_{\rm face}-F_{\rm diagonal}$ is one quarter of the edge difference, as $S=1/2$ requires. A departure reveals higher-order terms. Agreement does not exclude them: a sextic term $P^2\sum_iP_i^4$ keeps the ratio at one quarter for every amplitude and can still reverse the sign. Repeat steps 1 and 2 at several amplitudes up to the operating polarization, and check that the edge difference scales as $P^4$.
3. Add the strain correction for a free crystal, or minimize under the actual substrate constraints for a film.
4. Include the depolarizing field. Electrodes and carriers reduce it but do not remove it: shorted electrodes, each with effective screening length $\lambda$, leave $E=-2\lambda P_n/[\epsilon_0(d+2\lambda\epsilon_r)]$ in an insulating film of thickness $d$. For an illustrative $\lambda=0.03$ nm, a uniformly polarized, stress-free (001) film of this model has no normal component at 10 nm and about half of it at 20 nm. This uniform field does not apply at $5\times10^{20}$ holes per cm³, where the screening length is about 1 nm and films this thick hold more hole charge than $P_n$; the surface layers must then be treated as above.

The inputs and computed values are collected in the numerical output.

## Computed values

```
Input cubic cell edge: 0.6 nm
Volume per formula unit: 0.054 nm^3
Input diagonal polarization: 60 uC/cm^2
Polarization per axis: 34.64 uC/cm^2
Input diagonal/edge depth ratio: 2
Landau a: -6.593e+08 J m/C^2
Landau u, stress-free: 9.157e+08 J m^5/C^4
Landau v, stress-free: 2.747e+09 J m^5/C^4
Edge stationary energy: -10 meV/f.u.
Face-diagonal saddle energy: -16 meV/f.u.
Cube-diagonal minimum energy: -20 meV/f.u.
Barrier between diagonal wells: 4 meV/f.u.
Input C11: 110 GPa
Input C12: 10 GPa
Input C44: 25 GPa
Input Q11: 0.04 m^4/C^2
Input Q12: -0.01 m^4/C^2
Input Q44: 0.25 m^4/C^2
Edge-strain contribution to v: -5e+08 J m^5/C^4
Shear-strain contribution to v: 1.562e+09 J m^5/C^4
Clamped v: 1.685e+09 J m^5/C^4
Clamped u: 2.346e+09 J m^5/C^4
Engineering shear strain: 0.03
Rhombohedral angle: 88.28 degrees
Q11-Q12 that reverses v: 0.1274 m^4/C^2
Threshold sextic energy at input P: 6.537 meV/f.u.
Chain input on-site half splitting: 1 eV
Chain input hopping: 1.8 eV
Chain x^4 coefficient, formula: 6.359 eV
Chain x^4 coefficient, ring: 6.344 eV
Input hopping distance exponent: 2
Input repulsion exponent: 8
Input pi/sigma hopping ratio: -0.25
Input displacement/bond length: 0.1
Off-centre displacement: 0.03 nm
Implied effective charge: 6.741 e
Ideal-chain edge minus diagonal: 5.465 meV/f.u.
3D electronic edge minus diagonal: -13.29 meV/f.u.
3D repulsive edge minus diagonal: 42.67 meV/f.u.
3D total edge minus diagonal: 29.38 meV/f.u.
Input temperature: 300 K
Thermal energy kT: 25.85 meV
Formula units for 40 kT barrier: 258.5
Coherent cube side for 40 kT: 2.408 nm
Input electronic permittivity: 35
Unscreened depolarization energy: 195.8 meV/f.u.
Input hole density: 5e+20 cm^-3
Hole layer needed for screening: 7.49 nm
```
